**Tracer and defect diffusion by interstitialcy jumps in the diamond lattice**

The program tests the jump correlation factor \(f=32/33\) and the transport factor \(f_I=D^*/(x_ID_I)=8/11\). Here \(D^*\) is the tracer diffusivity, \(D_I\) the interstitial diffusivity and \(x_I\) the number of interstitials per atom. It finds the tetrahedral sites from the atom positions and asserts that each has twelve allowed replacements and that the straight-ahead exit is occupied. It asserts that the return amplitude and the pair cosine, solved in an open region of radius \(7a\), where \(a\) is the lattice constant, agree with \(3/11\) and \(-1/33\) within the stated tolerances. A Markov chain for tracer and interstitial together is asserted to reproduce \((8N+1)/(11N+1)\) for four cubic periodic crystals with \(N\) sublattice sites, where \(x_I=1/(N+1)\) is counted over the atoms of the one sublattice that takes part, and its extrapolation gives 0.7272727. For the rough silicon inputs the output shows \(D^*=1.431\times10^{-15}\ \mathrm{cm^2/s}\) and a diffusion length of 143.6 nm after 10 h. It also sizes a parallel vacancy path, direct hops between tetrahedral sites and thermal expansion.

## Numerical check

```python
"""
Tracer diffusion by interstitialcy jumps through tetrahedral (T) sites of diamond.
Result under test, for an infinite crystal with few interstitials:
  jump correlation factor  f   = 32/33  (successive jumps of one tracer atom)
  transport factor         f_I = D_tracer / (x_I D_I) = 8/11 = 0.727
x_I: interstitials per atom; D_I: diffusivity of the interstitial defect.
An interstitial enters a nearest atom site; the expelled atom takes, with equal
chance, one of the three other nearest T sites.  Lengths in the tests: a/4.
The tracer diffusivity comes from the full Markov chain of tracer plus defect.
"""
from fractions import Fraction
from itertools import product
import numpy as np
from scipy import constants
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import splu

CORNERS = [np.array(c) for c in product((-1, 1), repeat=3)]
FCC = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
ATOMS = set(FCC) | {tuple((np.array(p) + 1) % 4) for p in FCC}


def wrap(p, length=4):
    return tuple(int(x) % length for x in p)


def is_atom(p):
    return wrap(p) in ATOMS


# T sites found as voids: no atom closer than sqrt(3), four atoms at sqrt(3)
CUBE = [np.array(v) for v in product((-1, 0, 1), repeat=3)]
TETS = set()
for point in product(range(4), repeat=3):
    dist2 = [int(v @ v) for v in CUBE if is_atom(np.array(point) + v)]
    if dist2 and min(dist2) == 3 and len(dist2) == 4:
        TETS.add(point)
assert len(TETS) == 8


def is_tet(p):
    return wrap(p) in TETS


def replacements(t):
    """Pairs (move of interstitial into atom site, move of expelled atom)."""
    t = np.array(t)
    return [(c, d) for c in CORNERS if is_atom(t + c)
            for d in CORNERS if is_tet(t + c + d) and np.any(c + d)]


def direct_hops(t):
    return [c for c in CORNERS if is_tet(np.array(t) + c)]


EVENTS = {t: replacements(t) for t in TETS}
HOPS = {t: direct_hops(t) for t in TETS}
for t in TETS:
    assert len(EVENTS[t]) == 12 and len(HOPS[t]) == 4
    assert len({tuple(c + d) for c, d in EVENTS[t]}) == 12
    assert not np.any(sum(c + d for c, d in EVENTS[t]))   # unbiased defect walk
    assert not np.any(sum(HOPS[t]))
    for c, d in EVENTS[t]:
        assert is_atom(np.array(t) + 2 * c)               # straight exit is occupied
        assert (c + d) @ (c + d) == 8                     # a^2/2
        assert wrap(np.array(t) + c + d)[0] % 2 == t[0] % 2   # same T sublattice


def canonical(p):
    """Equivalent site, by an fcc translation, near the origin."""
    odd = int(p[0]) % 2
    return (odd,) * 3 if is_atom(p) else (2 + odd,) * 3


def pair_state(tracer, defect, length):
    rep = canonical(tracer)
    return rep, wrap(np.array(defect) - np.array(tracer) + np.array(rep), length)


def interstitial_moves(state, length, hop_share):
    """All events: (probability, new state, displacement of tracer)."""
    tracer, defect = state
    moves = []
    site = np.array(tracer if defect is None else defect)
    weight = (1 - hop_share) / 12
    for c, d in EVENTS[wrap(site)]:
        entered = site + c
        if defect is None:
            moves.append((weight, pair_state(entered, entered + d, length), c))
        elif wrap(entered, length) == wrap(tracer, length):
            moves.append((weight, (canonical(np.array(tracer) + d), None), d))
        else:
            moves.append((weight, (tracer, wrap(entered + d, length)), 0 * c))
    if hop_share > 0:
        for c in HOPS[wrap(site)]:
            if defect is None:
                moves.append((hop_share / 4, (canonical(site + c), None), c))
            else:
                moves.append((hop_share / 4, (tracer, wrap(site + c, length)), 0 * c))
    return moves


def vacancy_moves(state, length, unused):
    tracer, vacancy = state
    moves = []
    for c in CORNERS:
        neighbour = np.array(vacancy) + c
        if not is_atom(neighbour):
            continue
        if wrap(neighbour, length) == wrap(tracer, length):
            moves.append((0.25, pair_state(vacancy, neighbour, length), -c))
        else:
            moves.append((0.25, (tracer, wrap(neighbour, length)), 0 * c))
    return moves


def tracer_spread(move_rule, start, length, hop_share=0.0):
    """Mean square tracer displacement per event: with and without correlation."""
    index, queue, table = {start: 0}, [start], []
    for state in queue:                                   # queue grows as states appear
        for prob, new, step in move_rule(state, length, hop_share):
            if new not in index:
                index[new] = len(queue)
                queue.append(new)
            table.append((index[state], index[new], prob, step))
    size = len(queue)
    chain, drift = np.zeros((size, size)), np.zeros((size, 3))
    for i, j, prob, step in table:
        chain[i, j] += prob
        drift[i] += prob * step
    assert np.allclose(chain.sum(axis=0), 1)              # uniform stationary state
    assert np.allclose(chain.sum(axis=1), 1)
    later = np.linalg.solve(np.eye(size) - chain + 1.0 / size, drift)
    bare = sum(p * (s @ s) for i, j, p, s in table) / size
    memory = 2 * sum(p * (s @ later[j]) for i, j, p, s in table) / size
    share = sum(s[1] is None for s in queue) / size       # time spent as interstitial
    return bare + memory, bare, share


def factors(cells, hop_share=0.0):
    total, bare, share = tracer_spread(
        interstitial_moves, ((2, 2, 2), None), 4 * cells, hop_share)
    t = (2, 2, 2)
    defect = (1 - hop_share) * np.mean([(c + d) @ (c + d) for c, d in EVENTS[t]])
    defect += hop_share * np.mean([c @ c for c in HOPS[t]])
    return total / bare, total / (share * defect)


def open_region(radius):
    """Pair cosine and return amplitude, interstitial lost outside the radius."""
    span = range(-int(radius) - 1, int(radius) + 2)
    odd = [x for x in span if x % 2]
    sites = [p for p in product(odd, repeat=3)
             if is_tet(p) and sum(x * x for x in p) <= radius**2]
    index = {p: i for i, p in enumerate(sites)}
    matrix = lil_matrix((len(sites), len(sites)))
    source = np.zeros((len(sites), 3))
    for p, i in index.items():
        matrix[i, i] = 1.0
        for c, d in EVENTS[wrap(p)]:
            entered = np.array(p) + c
            if not np.any(entered):
                source[i] += d / 12                       # tracer at origin is pushed
            else:
                j = index.get(tuple(int(x) for x in entered + d))
                if j is not None:
                    matrix[i, j] -= 1 / 12
    push = splu(matrix.tocsc()).solve(source)             # expected next tracer jump
    exits = [c for c in CORNERS if is_tet(c)]
    start = exits[0]                                      # tracer came from this T site
    others = exits[1:]
    cosine = np.mean([-start @ push[index[tuple(int(x) for x in e)]]
                      for e in others]) / 3
    amplitude = -3 * (start @ push[index[tuple(int(x) for x in start)]]) / 3
    return cosine, amplitude, len(sites)


# ---- closed results
lam = Fraction(1, 4) / (1 - Fraction(1, 12))
f_jump = 1 - lam / 9
f_transport = Fraction(3, 4) * f_jump
print("CLOSED RESULTS")
print(f"return amplitude lambda = {lam} = {float(lam):.6f}")
print(f"pair cosine c = {-lam / 9} = {float(-lam / 9):.6f}")
print(f"jump factor f = {f_jump} = {float(f_jump):.6f}")
print(f"transport factor f_I = {f_transport} = {float(f_transport):.6f}")

# ---- a tracer on a T site forgets the direction by which it arrived
for t in TETS:
    for arrival in [-c for c in CORNERS if is_atom(np.array(t) + c)]:
        assert sum(arrival @ c for c, d in EVENTS[t]) == 0

print("OPEN REGION, radius in a: sites, c, lambda")
for radius in (16, 28):
    cosine, amplitude, count = open_region(radius)
    print(f"{radius / 4:.0f}: {count}, {cosine:.6f}, {amplitude:.6f}")
assert abs(cosine - float(-lam / 9)) < 1e-4               # finite-radius error
assert abs(amplitude - float(lam)) < 1e-3

print("PERIODIC CRYSTAL, N sublattice sites: f, f_I, (8N+1)/(11N+1)")
record = []
for cells in (2, 3, 4, 5):
    n_sites = 4 * cells**3
    f_num, ft_num = factors(cells)
    formula = (8 * n_sites + 1) / (11 * n_sites + 1)
    print(f"{n_sites}: {f_num:.7f}, {ft_num:.7f}, {formula:.7f}")
    assert abs(ft_num - formula) < 1e-9
    record.append((n_sites, f_num, ft_num))
(n1, f1, g1), (n2, f2, g2) = record[-2:]
f_limit = (n2 * f2 - n1 * f1) / (n2 - n1)
g_limit = (n2 * g2 - n1 * g1) / (n2 - n1)
print(f"extrapolated f = {f_limit:.7f}, f_I = {g_limit:.7f}")
assert abs(f_limit - float(f_jump)) < 1e-6
assert abs(g_limit - float(f_transport)) < 1e-6

# ---- worked example: silicon, rough round inputs
a_nm, c_int, d_int, hours, celsius = 0.54, 1e13, 1e-5, 10.0, 1100.0
a_cm = a_nm * 1e-7
c_atoms = 8 / a_cm**3
x_int = c_int / c_atoms
event_rate = 12 * d_int / a_cm**2
seconds = hours * constants.hour
jump_rate = 2 * event_rate * x_int
d_tracer = float(f_transport) * x_int * d_int
step2 = 3 * a_cm**2 / 16
assert abs(float(f_jump) * jump_rate * step2 / 6 / d_tracer - 1) < 1e-12
print("EXAMPLE: SILICON, ROUGH INPUTS")
print(f"temperature = {celsius:.0f} C = {celsius + constants.zero_Celsius:.0f} K")
print(f"lattice constant a = {a_nm:.2f} nm")
print(f"interstitial density C_I = {c_int:.1e} cm^-3")
print(f"interstitial diffusivity D_I = {d_int:.1e} cm2/s")
print(f"anneal time = {hours:.0f} h = {seconds:.0f} s")
print(f"atom density = {c_atoms:.3e} cm^-3")
print(f"interstitials per atom x_I = {x_int:.3e}")
print(f"x_I D_I = {x_int * d_int:.3e} cm2/s")
print(f"event rate of one interstitial = {event_rate:.3e} 1/s")
print(f"mean tracer jump rate = {jump_rate:.2f} 1/s")
print(f"mean tracer jumps in anneal = {jump_rate * seconds:.3e}")
print(f"tracer diffusivity D* = {d_tracer:.3e} cm2/s")
print(f"diffusion length 2 sqrt(D* t) = {2e7 * np.sqrt(d_tracer * seconds):.1f} nm")

# ---- sizes of neglected effects
print("NEGLECTED EFFECTS")
vac = []
for cells in (3, 4):
    total, bare, share = tracer_spread(
        vacancy_moves, ((0, 0, 0), (1, 1, 1)), 4 * cells)
    vac.append(total / bare)
print(f"vacancy factor, 216 and 512 sites = {vac[0]:.5f}, {vac[1]:.5f}")
m1, m2 = 8 * 3**3, 8 * 4**3
f_vac = (m2 * vac[1] - m1 * vac[0]) / (m2 - m1)
print(f"vacancy factor extrapolated = {f_vac:.5f}")
assert abs(f_vac - 0.5) < 2e-3                            # residual finite-cell error
vac_ratio = 0.5
extra = f_vac * vac_ratio * x_int * d_int
print(f"assumed x_V D_V/(x_I D_I) = {vac_ratio:.1f} (rough)")
print(f"vacancy path adds {extra:.2e} cm2/s = {100 * extra / d_tracer:.0f} % of D*")
print("direct T-T hops, share of events: f_I, cell shift")
previous = float(f_transport)
for hop_share in (0.1, 0.5):
    small, large = factors(3, hop_share)[1], factors(4, hop_share)[1]
    print(f"{hop_share:.1f}: {large:.4f}, {large - small:+.1e}")
    assert previous < large < 1                           # hops raise f_I toward 1
    assert abs(large - small) < 2e-3
    previous = large
expansion = 4e-6
growth = (1 + expansion * (celsius - 20))**3 - 1
print(f"assumed linear expansion = {expansion:.0e} 1/K (rough)")
print(f"expansion from 20 C raises x_I at fixed C_I by {100 * growth:.1f} %")
print("finished without a failed check")
```

Printed output:

```
CLOSED RESULTS
return amplitude lambda = 3/11 = 0.272727
pair cosine c = -1/33 = -0.030303
jump factor f = 32/33 = 0.969697
transport factor f_I = 8/11 = 0.727273
OPEN REGION, radius in a: sites, c, lambda
4: 1088, -0.030277, 0.272489
7: 5768, -0.030298, 0.272680
PERIODIC CRYSTAL, N sublattice sites: f, f_I, (8N+1)/(11N+1)
32: 0.9707271, 0.7280453, 0.7280453
108: 0.9700028, 0.7275021, 0.7275021
256: 0.9698261, 0.7273695, 0.7273695
500: 0.9697631, 0.7273223, 0.7273223
extrapolated f = 0.9696970, f_I = 0.7272727
EXAMPLE: SILICON, ROUGH INPUTS
temperature = 1100 C = 1373 K
lattice constant a = 0.54 nm
interstitial density C_I = 1.0e+13 cm^-3
interstitial diffusivity D_I = 1.0e-05 cm2/s
anneal time = 10 h = 36000 s
atom density = 5.081e+22 cm^-3
interstitials per atom x_I = 1.968e-10
x_I D_I = 1.968e-15 cm2/s
event rate of one interstitial = 4.115e+10 1/s
mean tracer jump rate = 16.20 1/s
mean tracer jumps in anneal = 5.832e+05
tracer diffusivity D* = 1.431e-15 cm2/s
diffusion length 2 sqrt(D* t) = 143.6 nm
NEGLECTED EFFECTS
vacancy factor, 216 and 512 sites = 0.50348, 0.50147
vacancy factor extrapolated = 0.50000
assumed x_V D_V/(x_I D_I) = 0.5 (rough)
vacancy path adds 4.92e-16 cm2/s = 34 % of D*
direct T-T hops, share of events: f_I, cell shift
0.1: 0.7408, -6.9e-05
0.5: 0.8098, -3.2e-05
assumed linear expansion = 4e-06 1/K (rough)
expansion from 20 C raises x_I at fixed C_I by 1.3 %
finished without a failed check
```
